# Finite-displacement errors and false stability in a quartic double well

## Result

Let the energy per moving atom along a frozen phonon pattern be

$$V(u)=-\frac a2u^2+\frac b4u^4,\qquad a,b>0,$$

where $u$ is the displacement of each atom. The undisplaced crystal has curvature $V''(0)=-a$, and the wells lie at $\pm u_0$ with $u_0=\sqrt{a/b}$. Central differences of the force, taken with displacement $h$ along the whole pattern, return

$$k(h)=-a+bh^2=-a\left(1-\frac{h^2}{u_0^2}\right).$$

The limit $h\to0$ is correct, and the first correction is positive. Relative to $a$, the error is $(h/u_0)^2$. The mode is reported unstable for $h<u_0$, with zero frequency at $h=u_0$, and falsely stable for $h>u_0$. The threshold displacement is the well minimum itself.

For rough parameters of the oxygen mode that takes cubic HfO$_2$ towards its tetragonal form, the threshold is 0.030 nm (0.30 Å). A displacement of 0.003 nm gives a 1% curvature error. If a single atom is displaced instead of the whole pattern, the threshold can change; that case is treated separately below.

## The mode and the conventions

In cubic HfO$_2$ the oxygens form columns along a cubic axis, here $z$. In the mode considered, neighbouring columns move by $+u$ and $-u$ along $z$. A lattice translation that exchanges up and down columns turns $u$ into $-u$, so $V$ is even.

The hafnium atoms feel no force from this pattern. Around each one, the two up columns face each other across a diagonal, as do the two down columns. A half turn about $z$ preserves the pattern, so the transverse force vanishes. A quarter turn combined with reflection in the plane normal to $z$ also preserves it, but reverses a force along $z$, so that component vanishes too. The moving mass is therefore the oxygen mass $m$.

A half turn about an oxygen column preserves the pattern as well, so the oxygens feel no transverse force. Inversion through a hafnium atom turns $u$ into $-u$, but followed by a translation that exchanges up and down columns it preserves the pattern. This operation, the quarter turn with reflection and the translations that preserve the pattern together relate all the oxygens. The forces along the columns are therefore equal in size, with opposite signs in up and down columns, and the pattern keeps its shape as it moves.

The cell is held cubic, the nuclei are classical, and $V$ is counted per oxygen. The force is $F=-V'$, so

$$m\ddot u=au-bu^3.$$

For small $u$ this gives $\omega^2=-a/m$. The frequency is imaginary, with magnitude $\omega_0=\sqrt{a/m}$.

The parameters follow from the position and depth of the well. Setting $V'(u_0)=-au_0+bu_0^3=0$ with $u_0\ne0$ gives $u_0^2=a/b$. The depth is

$$D=-V(u_0)=\frac a2\frac ab-\frac b4\frac{a^2}{b^2}=\frac{a^2}{4b}=\frac{au_0^2}{4}.$$

Hence $a=4D/u_0^2$ and $b=a/u_0^2=4D/u_0^4$. The rough inputs $u_0=0.030$ nm and $D=0.040$ eV give

$$a=\frac{4(0.040)}{(0.030)^2}=177.8\ \text{eV/nm}^2,$$

$$b=\frac{4(0.040)}{(0.030)^4}=1.975\times10^5\ \text{eV/nm}^4.$$

With the oxygen mass, 15.999 u, the true wavenumber is about $174i$ cm$^{-1}$.

## Small displacement: the limit and its first correction

The central-difference curvature is defined by

$$k(h)=-\frac{F(h)-F(-h)}{2h}=\frac{V'(h)-V'(-h)}{2h}.$$

For any smooth energy, write $V_n$ for its $n$th derivative at $u=0$. Then

$$V'(h)=V_1+V_2h+\frac{V_3}{2}h^2+\frac{V_4}{6}h^3+\frac{V_5}{24}h^4+\frac{V_6}{120}h^5+\cdots.$$

Subtracting $V'(-h)$ removes the even powers of $h$ and doubles the odd ones. Division by $2h$ leaves

$$k(h)=V_2+\frac{V_4}{6}h^2+\frac{V_6}{120}h^4+\cdots.$$

A cubic energy term thus does not contribute. For the quartic well $V_2=-a$, $V_4=6b$ and $V_6=0$, so the series ends after its first correction: $k=-a+bh^2$.

The positive sign has a simple meaning. The quartic term supplies a restoring force $-bh^3$ at $+h$ and $+bh^3$ at $-h$. The difference quotient assigns this restoring force to a spring of stiffness $bh^2$, which masks part of the instability.

The calculated squared frequency is $k/m$. Below threshold, the magnitude of the imaginary frequency is

$$\omega_h=\omega_0\sqrt{1-x},\qquad x=\frac{h^2}{u_0^2}.$$

Expanding the square root for small $x$,

$$\frac{\omega_h-\omega_0}{\omega_0}=-\frac x2-\frac{x^2}{8}+\cdots.$$

The relative frequency error is at first half the relative curvature error. At $h=0.003$ nm, $x=0.01$: the curvature is in error by 1.0% of $a$, and the frequency magnitude is 0.50% too small. At $h=0.001$ nm the curvature error is 0.11%. At 0.010 nm it is 11%, and the wavenumber falls to $164i$ cm$^{-1}$.

To keep the relative curvature error below $\tau$ in this model, choose $h<u_0\sqrt\tau$. This condition concerns truncation alone; errors in the forces are added later.

## Near and beyond the threshold

The first terms of the small-$h$ frequency expansion are a poor guide near $u_0$, where the two terms of $k$ nearly cancel. Put $h=u_0(1+\delta)$:

$$k=a\left[(1+\delta)^2-1\right]=a(2\delta+\delta^2).$$

For small $|\delta|$, the magnitude of the calculated frequency is therefore

$$|\omega_h|\simeq\omega_0\sqrt{2|\delta|}.$$

It is imaginary for $\delta<0$ and real for $\delta>0$. The curvature crosses zero linearly, but the frequency approaches zero as a square root, so a small change of $h$ can replace a visible imaginary frequency by a visible real one. At 0.029 nm the result is $44.5i$ cm$^{-1}$; at 0.031 nm it is 45.3 cm$^{-1}$.

At larger displacement the false stability grows. At 0.040 nm,

$$\frac ka=\left(\frac{0.040}{0.030}\right)^2-1=0.778,$$

which gives $k=138$ eV/nm$^2$ and a real wavenumber of 153 cm$^{-1}$. For $h\gg u_0$ the curvature tends to $bh^2$, and the calculated frequency is proportional to the chosen displacement. It then measures the quartic wall and carries little information about the unstable centre.

The position of the threshold does not depend on the quartic form. If $V$ is even, $V'$ is odd, and the definition reduces to

$$k(h)=\frac{V'(h)}h.$$

For $h>0$ its sign is the sign of the slope of $V$ at $h$. In an even well with one pair of minima and a maximum at the centre, this sign changes at the minimum. Between centre and minimum the force pushes the atom away from the centre; beyond the minimum it pulls it back. The difference quotient sees that return force, although the centre is still unstable.

## Energy differences give another threshold

The curvature can also be obtained from energies:

$$k_E(h)=\frac{V(h)-2V(0)+V(-h)}{h^2}=\frac{2V(h)}{h^2},$$

where $V(0)=0$ and evenness have been used. Substitution gives

$$k_E(h)=-a+\frac b2h^2.$$

At the same $h$ the leading error is half that of the force method. The sign changes at $h=\sqrt2\,u_0=0.042$ nm, where the energy has climbed back to its central value. Between 0.030 and 0.042 nm the two methods disagree about stability. Comparing the two signs thus exposes the error in that interval, but above it both methods wrongly report stability.

## What is being displaced?

Some calculations specify the length of the whole displacement vector. Let a normalized pattern of $N$ equal atoms be multiplied by $H$. Each atom then moves by $H/\sqrt N$, and the total energy is

$$NV\!\left(\frac H{\sqrt N}\right)=-\frac a2H^2+\frac b{4N}H^4.$$

Force differences with respect to $H$ give $-a+bH^2/N$, so the threshold is $H=\sqrt N\,u_0$. For 16 oxygens it is $4(0.030)=0.12$ nm. The displacement per atom at threshold is unchanged.

Displacing one atom is a different operation, because it samples different fourth-order force constants. Consider a lattice in which each atom has $z$ neighbours moving oppositely in the mode. Give each atom the on-site energy

$$\frac A2u_i^2+\frac{b_s}{4}u_i^4,$$

and each bond the energy

$$\frac J2(u_i-u_j)^2+\frac g4(u_i-u_j)^4.$$

In the frozen mode each bond difference is $2u$, and there are $z/2$ bonds per atom. The energy per atom is

$$\left(\frac A2+zJ\right)u^2+\left(\frac{b_s}{4}+2zg\right)u^4.$$

Comparison with $V$ gives $-a=A+2zJ$ and $b=b_s+8zg$.

Now displace atom $j$ alone by $h$. Dividing minus the force on it by $h$ gives the diagonal constant

$$\Phi_{jj}=A+zJ+(b_s+zg)h^2.$$

Each neighbour feels the force $Jh+gh^3$, so

$$\Phi_{ij}=-J-gh^2.$$

In the projection on the mode, each neighbour enters with relative sign $-1$. The projected curvature is

$$k_1=\Phi_{jj}-z\Phi_{ij}=A+2zJ+(b_s+2zg)h^2.$$

Let $f=8zg/b$ be the fraction of $b$ that comes from bonds, with $0\le f\le1$. Then $b_s=(1-f)b$ and $2zg=fb/4$, so

$$k_1=-a+b\left(1-\frac{3f}{4}\right)h^2,\qquad h_1=\frac{u_0}{\sqrt{1-3f/4}}.$$

At fixed $a$ and $b$, the threshold $h_1$ is 0.030 nm for purely on-site anharmonicity, 0.038 nm for $f=0.5$ and 0.060 nm for $f=1$. The last is larger because a one-atom displacement stretches a bond by $h$, while the frozen mode stretches it by $2h$.

The range from $u_0$ to $2u_0$ belongs to this lattice model. A real crystal has other fourth-order couplings, and its one-atom threshold must be found from its own forces. At small $h$ the difference disappears, since both kinds of displacement tend to the same curvature $-a$.

## Removing the first correction

Two displacements, $h$ and $2h$, allow the quadratic error to be cancelled:

$$k_R=\frac{4k(h)-k(2h)}3.$$

For the quartic well,

$$k_R=\frac{-4a+4bh^2+a-4bh^2}{3}=-a.$$

This works even when both readings have the wrong sign. At 0.04 and 0.08 nm the curvatures are 138.27 and 1086.42 eV/nm$^2$, and

$$\frac{4(138.27)-1086.42}{3}=-177.8\ \text{eV/nm}^2.$$

That success relies on the absence of higher terms. Add $cu^6/6$ to the energy, with $c>0$. Its contribution to $k(h)$ is $ch^4$, and its contribution to $k_R$ is

$$\frac{4ch^4-16ch^4}{3}=-4ch^4.$$

Let the sextic force at the original $u_0$ be $r=0.10$ of the quartic force, so that $c=rb/u_0^2$. At $h=0.01$ nm the extrapolation error is $-0.49$% of $a$, against roughly 11% without extrapolation. At $h=0.04$ nm it is $4^4=256$ times larger, about $-126$% of $a$. The sign of the curvature is then right, but its value is useless. Extrapolation should start from displacements well inside the well. It also enlarges errors in the forces: if each force is wrong by at most $\varepsilon$, the readings are uncertain by $\varepsilon/h$ and $\varepsilon/(2h)$, and $k_R$ by $[4\varepsilon/h+\varepsilon/(2h)]/3=1.5\,\varepsilon/h$. For $\varepsilon=0.010$ eV/nm and $h=0.01$ nm this is 0.84% of $a$.

The same term shifts the threshold. With $a$ and $b$ fixed and $x=h^2/u_0^2$, the zero of $k$ obeys

$$-1+x+rx^2=0.$$

For small $r$, insert $x=1+x_1r$. The terms of order $r$ give $x_1+1=0$, so $x\simeq1-r$ and $h\simeq u_0(1-r/2)$. This first correction gives 0.0285 nm; the full root is 0.0287 nm. Minimum and threshold move together.

## The lower limit set by force errors

Making $h$ very small does not help if the forces are imprecise. Suppose each force is wrong by at most $\varepsilon$. In the worst case the two errors have opposite signs, their difference is $2\varepsilon$, and division by $2h$ gives a curvature error $\varepsilon/h$. The total error is bounded by

$$B(h)=bh^2+\frac\varepsilon h.$$

Its derivative vanishes when $2bh=\varepsilon/h^2$, so

$$h_*=\left(\frac\varepsilon{2b}\right)^{1/3}.$$

The second derivative, $2b+2\varepsilon/h^3$, is positive, so this is a minimum. There $\varepsilon/h_*=2bh_*^2$, and $B(h_*)=3bh_*^2$: one third of the bound is truncation and two thirds is force error.

For $\varepsilon=0.010$ eV/nm, $h_*=0.0029$ nm and the bound is 2.9% of $a$. The 1% truncation error at 0.003 nm is therefore not the whole uncertainty when forces are this imprecise. Since $B(h_*)\propto\varepsilon^{2/3}$, an eightfold reduction of $\varepsilon$ halves $h_*$ and reduces the bound fourfold.

## Strain: which minimum sets the threshold?

The tetragonal crystal also changes its cell shape. Represent this by one effective strain $e$, with stiffness $K$ per oxygen and coupling $\gamma$:

$$W(u,e)=V(u)-\gamma eu^2+\frac K2e^2.$$

At fixed $u$, $\partial W/\partial e=0$ gives $e=\gamma u^2/K$. Substitution yields

$$W=-\frac a2u^2+\frac14\left(b-\frac{2\gamma^2}{K}\right)u^4.$$

Relaxation lowers the quartic coefficient. If the new coefficient is positive, the relaxed minimum $u_r$ satisfies

$$\frac a{u_r^2}=b-\frac{2\gamma^2}{K}.$$

Let $e_r$ be the relaxed strain. Then $\gamma=Ke_r/u_r^2$, and multiplication by $u_r^4$ gives

$$bu_r^4-au_r^2-2Ke_r^2=0.$$

The positive root is

$$u_r^2=\frac{a+\sqrt{a^2+8bKe_r^2}}{2b}.$$

A rough modulus of 500 GPa and a cubic lattice constant of 0.51 nm, with eight oxygens per cell, give $K\simeq52$ eV. With a rough strain $e_r=0.02$, $u_r=0.033$ nm, 10% above the clamped minimum. In a phonon calculation on the fixed cubic cell the threshold remains 0.030 nm. Taking it from the relaxed tetragonal amplitude would overestimate it by 10%.

If the cell is instead held at strain $e$, the quadratic coefficient becomes $-(a+2\gamma e)/2$, and the threshold is $\sqrt{(a+2\gamma e)/b}$, provided the root is real. At $e=e_r$,

$$a+2\gamma e_r=a+\frac{2\gamma^2}{K}u_r^2=bu_r^2,$$

so the threshold is then $u_r$. The rule is unchanged: use the minimum at the cell shape of the force calculation.

## HfO$_2$ in a gate stack

The inputs are rough typical values for the cubic parent crystal, not a computed reference for a particular film. Pure bulk HfO$_2$ is monoclinic at room temperature, and gate films may be amorphous, polycrystalline, doped or strained. The ideal periodic pattern is then only a starting point. With the rough inputs above, holding the cell at the tetragonal strain of 0.02 moves the threshold by 10%; with the same coupling, $\gamma=Ke_r/u_r^2\simeq948$ eV/nm$^2$, the rule $\sqrt{(a+2\gamma e)/b}$ raises it by 5% and 15% at strains of 0.01 and 0.03, and lowers it by 11% at a strain of $-0.02$. The assumed sextic term moves it by about 4%. Disorder and doping have not been sized.

Temperature matters for a different reason. The curvature at a well minimum is $V''(u_0)=-a+3bu_0^2=2a$, so the harmonic zero-point energy of one independent oxygen is

$$\frac\hbar2\sqrt{\frac{2a}{m}}=0.0152\ \text{eV}.$$

Solving the one-oxygen Schrödinger equation in the full double well gives 0.0143 eV above the well bottom, or 0.36 of $D$. At 300 K, $k_BT=0.026$ eV, or 0.65 of $D$. These are scales, since the real mode moves many oxygens together. They do not alter a static force calculation or its threshold. They do show that the static curvature should not be read as the phonon frequency of the warm crystal, for which the motion must be averaged over the anharmonic energy surface.

For a static calculation with parameters near these, a frozen-mode displacement of about 0.003 nm is a reasonable choice if force errors are no larger than 0.010 eV/nm. Repeating it at 0.010 and 0.020 nm shows whether the curvature rises roughly as $-a+bh^2$: there $bh^2$ is 11% and 44% of $a$, while such force errors contribute at most $\varepsilon/h$, or 0.6% of $a$. The comparison is coarse. The reading at 0.003 nm carries a larger force error, up to 1.9% of $a$, and a sextic term as small as the one assumed above can go unnoticed. Much smaller displacements would not show the rise, because the force error would hide the $h^2$ term. The numerical output lists the main values used here.

## Table of computed values

```
Well minimum u0 (input): 0.030 nm
Well depth D per oxygen (input): 0.040 eV
Oxygen mass (input): 15.999 u
a: 177.78 eV/nm^2
b: 1.9753e+05 eV/nm^4
True wavenumber: 173.8i 1/cm
h (nm) | curvature (eV/nm^2) | error (% of a) | wavenumber (1/cm)
0.001 |  -177.580 |   0.111 | 173.73i
0.003 |  -176.000 |   1.000 | 172.96i
0.010 |  -158.025 |  11.111 | 163.89i
0.020 |   -98.765 |  44.444 | 129.56i
0.029 |   -11.654 |  93.444 | 44.51i
0.031 |    12.049 | 106.778 | 45.25 
0.040 |   138.272 | 177.778 | 153.30 
h for 1% curvature error: 0.0030 nm
Frequency magnitude error at that h: -0.501 %
Threshold, force differences: 0.0300 nm
Same threshold: 0.300 angstrom
Threshold, energy differences: 0.0424 nm
One-atom threshold, bond fraction 0.0: 0.0300 nm
One-atom threshold, bond fraction 0.5: 0.0379 nm
One-atom threshold, bond fraction 1.0: 0.0600 nm
Oxygens in test lattice: 16
Threshold of normalized amplitude H: 0.1200 nm
Curvature at h=0.04 nm: 138.27 eV/nm^2
Curvature at h=0.08 nm: 1086.42 eV/nm^2
Extrapolated curvature: -177.78 eV/nm^2
Force error bound (input): 0.010 eV/nm
Best h with this force error: 0.00294 nm
Worst curvature error there: 2.87 % of a
Sextic/quartic force ratio at u0 (input): 0.10
Minimum and threshold with sextic term: 0.0287 nm
Extrapolation error, h=0.01 nm: -0.494 % of a
Lattice constant (rough input): 0.51 nm
Elastic modulus (rough input): 500 GPa
Relaxed strain (rough input): 0.020
Elastic stiffness per oxygen: 51.75 eV
Strain-relaxed minimum: 0.0330 nm
Its excess over the threshold: 10.1 %
Zero-point energy, one oxygen: 0.0143 eV
Harmonic estimate of it: 0.0152 eV
Zero-point energy / D: 0.36
kT at 300 K: 0.0259 eV
kT / D: 0.65
```
